# Why a negatively charged bonded bromine can attract a Lewis base: a program that tests the result

```python
"""Why a negative bonded bromine can attract a Lewis base along its bond axis.

Result under test (atomic units, z = bond axis pointing away from carbon):
    V(r, theta) = q/r + Theta*P2(cos theta)/r**3
q      net atomic charge (negative), Theta = integral rho*(3z^2-r^2)/2 (positive)
V > 0 on the axis for r < sqrt(Theta/|q|); a small dipolar base with its negative
end first has a negative interaction energy for r < sqrt(3*Theta/|q|), while the
inward force on it reaches further out.
The law is compared with potentials from Coulomb integrals and from quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre
from pyscf import gto, scf, dft, mp

ANG = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom per bohr
HARTREE_J = const.physical_constants["Hartree energy"][0]
VOLT = HARTREE_J / const.e                                 # volt per atomic unit
KJ = HARTREE_J * const.N_A / 1000                          # kJ/mol per hartree
BASIS = "def2-svp"

base_charge = 0.80            # e, size of the two charges of the model base
base_length = 0.38 / ANG      # separation of the two charges
contact = 3.2 / ANG           # distance from Br to the negative end
Z_AXIS = np.array([0.0, 0.0, 1.0])
Y_AXIS = np.array([0.0, 1.0, 0.0])


def integral_potential(mol, dm, point):
    """Electrostatic potential of nuclei and electrons from analytic integrals."""
    with mol.with_rinv_origin(point):
        inverse_distance = mol.intor("int1e_rinv")
    distances = np.linalg.norm(mol.atom_coords() - point, axis=1)
    return (np.sum(mol.atom_charges() / distances)
            - np.einsum("ij,ji->", dm, inverse_distance))


def base_energy(potential):
    """Energy of the dipolar base, negative end first, in a potential V(r)."""
    return base_charge * (potential(contact + base_length) - potential(contact))


# ---------- free Br atom with its 4p hole along z ----------
atom = gto.M(atom="Br 0 0 0", basis=BASIS, spin=1, symmetry="D2h", verbose=0)
atom_scf = scf.ROHF(atom)
atom_scf.irrep_nelec = {"B1u": (3, 2)}
atom_scf.conv_tol = 1e-10
atom_scf.kernel()
assert atom_scf.converged
dm_hole = np.array(atom_scf.make_rdm1())
if dm_hole.ndim == 3:
    dm_hole = dm_hole.sum(axis=0)
p_z = np.array(atom_scf.mo_coeff)[:, np.array(atom_scf.mo_occ) == 1][:, 0]
second = atom.intor("int1e_rr").reshape(3, 3, atom.nao, atom.nao)
r2_op = second[0, 0] + second[1, 1] + second[2, 2]
quad_op = (3 * second[2, 2] - r2_op) / 2
r2_pz = p_z @ r2_op @ p_z
angular_factor = (p_z @ quad_op @ p_z) / r2_pz
theta_hole = -np.einsum("ij,ji->", dm_hole, quad_op)
assert abs(angular_factor - 2 / 5) < 1e-5
# the simple estimate neglects the different radii of the p orbitals
assert abs(theta_hole / (0.4 * r2_pz) - 1) < 0.20


def filled_atom(delta):
    """Density and quadrupole after adding delta electrons to the p_z orbital."""
    dm = dm_hole + delta * np.outer(p_z, p_z)
    return dm, -np.einsum("ij,ji->", dm, quad_op)


def atom_potential(dm, r, angle=0.0):
    return integral_potential(
        atom, dm, r * np.array([np.sin(angle), 0.0, np.cos(angle)]))


def model_potential(q, theta, r, angle=0.0):
    return q / r + theta * eval_legendre(2, np.cos(angle)) / r**3


# angular law, sign change and cap angle, far enough out for small overlap
small = 0.02
dm_small, theta_small = filled_atom(small)
for angle in np.radians([0, 30, 60, 90]):
    exact = atom_potential(dm_small, 10.0, angle)
    assert abs(exact - model_potential(-small, theta_small, 10.0, angle)) < 5e-5
zero_exact = brentq(lambda r: atom_potential(dm_small, r), 5, 18)
assert abs(zero_exact / np.sqrt(theta_small / small) - 1) < 0.03
r_cap = 4.0 / ANG
cap_exact = brentq(lambda a: atom_potential(dm_small, r_cap, a), 0, np.pi / 2)
cap_law = np.arccos(np.sqrt((1 + 2 * small * r_cap**2 / theta_small) / 3))
assert abs(np.degrees(cap_exact - cap_law)) < 2.0

# worked model atom
delta = 0.10
dm_model, theta_model = filled_atom(delta)
r_zero = np.sqrt(theta_model / delta)
r_turn = np.sqrt(3 * theta_model / delta)
r_zero_exact = brentq(lambda r: atom_potential(dm_model, r), 2, 12)
r_turn_exact = minimize_scalar(lambda r: atom_potential(dm_model, r),
                               bounds=(5, 14), method="bounded").x
assert abs(r_turn_exact / r_turn - 1) < 0.03
u_charge = base_energy(lambda r: -delta / r)
u_quad = base_energy(lambda r: theta_model / r**3)
u_axis = base_energy(lambda r: model_potential(-delta, theta_model, r))
u_flank = base_energy(lambda r: model_potential(-delta, theta_model, r, np.pi / 2))
u_axis_exact = base_energy(lambda r: atom_potential(dm_model, r))
assert u_axis < 0 < u_flank and u_axis_exact < 0

print(f"Br atom: <r^2> of 4p_z = {r2_pz*ANG**2:.3f} A^2")
print(f"Br atom: Theta estimate (2/5)<r^2> = {0.4*r2_pz*ANG**2:.3f} e A^2")
print(f"Br atom: Theta from full density = {theta_hole*ANG**2:.3f} e A^2")
print(f"Model: q = {-delta:.2f} e, Theta = {theta_model*ANG**2:.3f} e A^2")
print(f"Model: V=0 radius, law = {r_zero*ANG:.2f} A")
print(f"Model: V=0 radius, integrals = {r_zero_exact*ANG:.2f} A")
print(f"Model: dipole-base energy sign change, law = {r_turn*ANG:.2f} A")
print(f"Model: dipole-base energy sign change, integrals = {r_turn_exact*ANG:.2f} A")
print(f"Cap test q=-0.02 e, r=4 A: law {np.degrees(cap_law):.1f},"
      f" integrals {np.degrees(cap_exact):.1f} deg")
print(f"Base: charges {base_charge:.2f} e, length {base_length*ANG:.2f} A,"
      f" contact {contact*ANG:.2f} A")
debye = 1e-21 / const.c
dipole_debye = base_charge * const.e * base_length * ANG * 1e-10 / debye
print(f"Base: dipole = {dipole_debye:.2f} D")
v_axis = model_potential(-delta, theta_model, contact) * VOLT
v_flank = model_potential(-delta, theta_model, contact, np.pi / 2) * VOLT
print(f"Model: V at contact, axis {v_axis:.3f} V, flank {v_flank:.3f} V")
print(f"Model: U charge term = {u_charge*KJ:.2f} kJ/mol")
print(f"Model: U quadrupole term = {u_quad*KJ:.2f} kJ/mol")
print(f"Model: U axis = {u_axis*KJ:.2f}, flank = {u_flank*KJ:.2f} kJ/mol")
print(f"Model: U axis from integrals = {u_axis_exact*KJ:.2f} kJ/mol")


# ---------- real molecules ----------
def bromide_atoms(ligand, bond):
    """Br at the origin, carbon on -z, three ligands at tetrahedral angles."""
    carbon_z = -1.93 / ANG
    atoms = [["Br", (0.0, 0.0, 0.0)], ["C", (0.0, 0.0, carbon_z)]]
    radius, drop = bond * np.sqrt(8) / 3 / ANG, bond / 3 / ANG
    for phi in np.radians([0, 120, 240]):
        atoms.append([ligand, (radius * np.cos(phi), radius * np.sin(phi),
                               carbon_z - drop)])
    return atoms


def analyse(name, ligand, bond):
    mol = gto.M(atom=bromide_atoms(ligand, bond), unit="Bohr",
                basis=BASIS, verbose=0)
    mf = scf.RHF(mol).run()
    assert mf.converged
    dm = np.array(mf.make_rdm1())
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.build()
    points, weights = grid.coords, grid.weights
    ao = dft.numint.eval_ao(mol, points)
    density = np.einsum("gi,gi->g", ao @ dm, ao)
    free_dm = np.array(scf.hf.init_guess_by_atom(mol))
    free = []
    for start, stop in mol.aoslice_by_atom()[:, 2:]:
        part = ao[:, start:stop]
        free.append(np.einsum("gi,gi->g",
                              part @ free_dm[start:stop, start:stop], part))
    share = free[0] / np.maximum(np.sum(free, axis=0), 1e-40)
    electrons = weights * density
    br_electrons = electrons * share
    radius = np.maximum(np.linalg.norm(points, axis=1), 1e-12)
    cosine = points[:, 2] / radius
    moments = [-np.sum(br_electrons * radius**l * eval_legendre(l, cosine))
               for l in range(7)]
    moments[0] += 35
    q, mu, theta = moments[:3]

    def br_potential(r):
        return 35 / r - np.sum(br_electrons
                               / np.linalg.norm(points - r * Z_AXIS, axis=1))

    def total(r, direction=Z_AXIS):
        return integral_potential(mol, dm, r * direction)

    far = 8.0 / ANG
    series = sum(m / far**(l + 1) for l, m in enumerate(moments))
    assert abs(series - br_potential(far)) < 2e-5
    # quadrature of the whole density against analytic integrals
    place = contact * Z_AXIS
    nuclear = np.sum(mol.atom_charges()
                     / np.linalg.norm(mol.atom_coords() - place, axis=1))
    summed = nuclear - np.sum(electrons / np.linalg.norm(points - place, axis=1))
    assert abs(summed - total(contact)) < 3e-4
    assert theta > 0

    terms = [base_energy(lambda r, l=l: moments[l] / r**(l + 1)) for l in range(3)]
    u_br = base_energy(br_potential)
    u_total = base_energy(total)
    u_side = base_energy(lambda r: total(r, Y_AXIS))
    assert u_total < u_side
    print(f"{name}: Br charge = {q:.3f} e, dipole = {mu*ANG:.3f} e A")
    print(f"{name}: Br Theta = {theta*ANG**2:.3f} e A^2")
    print(f"{name}: V axis at 2.0 A = {total(2.0/ANG)*VOLT:.3f} V,"
          f" at contact = {total(contact)*VOLT:.3f} V")
    print(f"{name}: U Br charge = {terms[0]*KJ:.2f} kJ/mol")
    print(f"{name}: U Br dipole = {terms[1]*KJ:.2f} kJ/mol")
    print(f"{name}: U Br quadrupole = {terms[2]*KJ:.2f} kJ/mol")
    print(f"{name}: U other Br part = {(u_br-sum(terms))*KJ:.2f} kJ/mol")
    print(f"{name}: U rest of molecule = {(u_total-u_br)*KJ:.2f} kJ/mol")
    print(f"{name}: U total axis = {u_total*KJ:.2f},"
          f" flank = {u_side*KJ:.2f} kJ/mol")
    return mol, mf, q, u_total


methyl, methyl_scf, q_methyl, u_methyl = analyse("CH3Br", "H", 1.09)
assert q_methyl < 0
analyse("CF3Br", "F", 1.33)

# induction: let the electrons of CH3Br relax in the field of the base charges
core = methyl_scf.get_hcore()
nuclear_shift = 0.0
for charge, r in ((-base_charge, contact), (base_charge, contact + base_length)):
    with methyl.with_rinv_origin(r * Z_AXIS):
        core = core - charge * methyl.intor("int1e_rinv")
    nuclear_shift += charge * np.sum(
        methyl.atom_charges()
        / np.linalg.norm(methyl.atom_coords() - r * Z_AXIS, axis=1))
relaxed = scf.RHF(methyl)
relaxed.get_hcore = lambda *args: core
relaxed.kernel(dm0=methyl_scf.make_rdm1())
assert relaxed.converged
induction = relaxed.e_tot + nuclear_shift - methyl_scf.e_tot - u_methyl
print(f"CH3Br: induction by base = {induction*KJ:.2f} kJ/mol")

# full interaction with ammonia, each partner in the basis of the pair
acid = bromide_atoms("H", 1.09)
ammonia = [["N", (0.0, 0.0, contact)]]
for phi in np.radians([60, 180, 300]):
    ammonia.append(["H", (0.94 / ANG * np.cos(phi), 0.94 / ANG * np.sin(phi),
                          contact + base_length)])


def ghosts(atoms):
    return [["ghost-" + symbol, place] for symbol, place in atoms]


def energies(atoms):
    mol = gto.M(atom=atoms, unit="Bohr", basis=BASIS, verbose=0)
    mf = scf.RHF(mol).run()
    assert mf.converged
    correlation = mp.MP2(mf).kernel(with_t2=False)[0]
    return np.array([mf.e_tot, mf.e_tot + correlation])


pair = (energies(acid + ammonia) - energies(acid + ghosts(ammonia))
        - energies(ghosts(acid) + ammonia))
print(f"CH3Br-NH3: Hartree-Fock interaction = {pair[0]*KJ:.2f} kJ/mol")
print(f"CH3Br-NH3: MP2 interaction = {pair[1]*KJ:.2f} kJ/mol")
print(f"CH3Br-NH3: correlation part = {(pair[1]-pair[0])*KJ:.2f} kJ/mol")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Br atom: <r^2> of 4p_z = 1.397 A^2
Br atom: Theta estimate (2/5)<r^2> = 0.559 e A^2
Br atom: Theta from full density = 0.592 e A^2
Model: q = -0.10 e, Theta = 0.536 e A^2
Model: V=0 radius, law = 2.32 A
Model: V=0 radius, integrals = 2.35 A
Model: dipole-base energy sign change, law = 4.01 A
Model: dipole-base energy sign change, integrals = 4.01 A
Cap test q=-0.02 e, r=4 A: law 33.2, integrals 33.2 deg
Base: charges 0.80 e, length 0.38 A, contact 3.20 A
Base: dipole = 1.46 D
Model: V at contact, axis -0.214 V, flank -0.568 V
Model: U charge term = 3.69 kJ/mol
Model: U quadrupole term = -5.20 kJ/mol
Model: U axis = -1.51, flank = 6.29 kJ/mol
Model: U axis from integrals = -1.52 kJ/mol
CH3Br: Br charge = -0.092 e, dipole = -0.075 e A
CH3Br: Br Theta = 0.378 e A^2
CH3Br: V axis at 2.0 A = 0.299 V, at contact = -0.154 V
CH3Br: U Br charge = 3.40 kJ/mol
CH3Br: U Br dipole = 1.64 kJ/mol
CH3Br: U Br quadrupole = -3.67 kJ/mol
CH3Br: U other Br part = -1.25 kJ/mol
CH3Br: U rest of molecule = -0.35 kJ/mol
CH3Br: U total axis = -0.22, flank = 5.15 kJ/mol
CF3Br: Br charge = -0.014 e, dipole = 0.026 e A
CF3Br: Br Theta = 0.406 e A^2
CF3Br: V axis at 2.0 A = 1.252 V, at contact = 0.325 V
CF3Br: U Br charge = 0.50 kJ/mol
CF3Br: U Br dipole = -0.56 kJ/mol
CF3Br: U Br quadrupole = -3.94 kJ/mol
CF3Br: U other Br part = -0.87 kJ/mol
CF3Br: U rest of molecule = -1.36 kJ/mol
CF3Br: U total axis = -6.22, flank = 0.38 kJ/mol
CH3Br: induction by base = -0.48 kJ/mol
CH3Br-NH3: Hartree-Fock interaction = 1.94 kJ/mol
CH3Br-NH3: MP2 interaction = -2.03 kJ/mol
CH3Br-NH3: correlation part = -3.98 kJ/mol
ALL CHECKS PASSED
```
